# Hydroxyl Site Density of the Alpha-Alumina (0001) Surface

## Problem

A flat (0001) face of alpha-alumina (sapphire) is fully hydroxylated: its outermost layer is oxygen, and each oxygen of that layer carries one hydrogen. There are three hydroxyls per primitive surface cell, and the lattice constant in the surface plane is $a=0.476$ nm. Show that this corresponds to about 15 hydroxyls per square nanometre. Then decide what the number says about a real alumina surface in a deposition reactor.

The density $\sigma$ counts the hydroxyls on one face and divides by the geometric area of that face.

## A tempting solution

The surface repeats itself after a distance $a$ in each of two directions. One cell therefore seems to cover the area

$$a^2=(0.476\ \text{nm})^2=0.2266\ \text{nm}^2 .$$

With three hydroxyls in it, the density comes out as

$$\sigma_{\text{square}}=\frac{3}{a^2}=13.24\ \text{nm}^{-2}.$$

This is 13 rather than 15, but the lattice constant is rounded and "about" is a generous word, so the difference might be put down to rounding.

## Where the fault lies

Rounding cannot close the gap. The lattice constant is given to three decimals, so its rounding error is at most $0.0005$ nm, about 0.1 percent of $a$. An area built from $a^2$ then changes by about 0.2 percent, whereas going from 13.24 to 15 takes more than 10 percent.

The fault is in the first line. Two repeat vectors of length $a$ do not fix an area until the angle between them is known. If that angle is $\gamma$, the cell is a rhombus with base $a$ and height $a\sin\gamma$, and its area is

$$A=a\cdot a\sin\gamma=a^2\sin\gamma .$$

The tempting solution took $\gamma=90^\circ$ without saying so. The (0001) plane of alumina is perpendicular to a threefold axis, and a square lattice does not go into itself under a rotation by $120^\circ$. A lattice that does can be described by two equal vectors at $120^\circ$: rotate a shortest lattice vector by $120^\circ$, and the result is a second lattice vector of the same length.

## The right solution

### Area of the cell

Take the two repeat vectors in the surface plane as

$$\mathbf a_1=a\,(1,\,0),\qquad \mathbf a_2=a\left(-\tfrac12,\ \tfrac{\sqrt3}{2}\right).$$

Both have length $a$, since $\tfrac14+\tfrac34=1$. Their scalar product is $-\tfrac12a^2=a^2\cos120^\circ$, so the angle between them is $120^\circ$. The area of the parallelogram they span is the magnitude of the determinant of their components:

$$A=\left|a_{1x}a_{2y}-a_{1y}a_{2x}\right|
=\left|a\cdot\tfrac{\sqrt3}{2}a-0\cdot\left(-\tfrac12a\right)\right|
=\frac{\sqrt3}{2}\,a^2 .$$

This agrees with $a^2\sin120^\circ$. Choosing vectors at $60^\circ$ instead changes nothing, because $\sin60^\circ=\sin120^\circ$.

With the given lattice constant,

$$A=0.8660\times0.2266\ \text{nm}^2=0.1962\ \text{nm}^2 .$$

### Density

For $n$ hydroxyls per cell,

$$\sigma=\frac nA=\frac{n}{(\sqrt3/2)\,a^2}=\frac{2n}{\sqrt3\,a^2}.$$

Setting $n=3$ gives

$$\sigma=\frac{3}{0.1962\ \text{nm}^2}=15.29\ \text{nm}^{-2},$$

which is about 15 per square nanometre, as was to be shown. Since $1\ \text{cm}^2=10^{14}\ \text{nm}^2$, the same density is $1.53\times10^{15}\ \text{cm}^{-2}$. Each hydroxyl has an area of $0.1962/3=0.0654\ \text{nm}^2$ to itself.

The ratio of the right answer to the tempting one is

$$\frac{\sigma}{\sigma_{\text{square}}}=\frac{2n/(\sqrt3a^2)}{n/a^2}=\frac{2}{\sqrt3}\approx1.15 .$$

It does not contain $a$, so no refinement of the lattice constant could have repaired the first solution.

## Why the cell is primitive and holds three hydroxyls

The calculation used two given facts: the cell of side $a$ is primitive, and it holds three hydroxyls. The first follows from the crystal structure, the second from the structure together with the given termination.

### The atoms of the crystal

Alpha-alumina can be described in a hexagonal cell with the base vectors $\mathbf a_1,\mathbf a_2$ and a height $c$ along the surface normal. Positions are written as fractions of these three vectors. The aluminium atoms are at

$$(0,0,z),\quad(0,0,\tfrac12-z),\quad(0,0,-z),\quad(0,0,\tfrac12+z),$$

and the oxygen atoms are at

$$(x,0,\tfrac14),\ (0,x,\tfrac14),\ (-x,-x,\tfrac14),\quad(-x,0,\tfrac34),\ (0,-x,\tfrac34),\ (x,x,\tfrac34).$$

Each set is repeated after the shifts $(\tfrac23,\tfrac13,\tfrac13)$ and $(\tfrac13,\tfrac23,\tfrac23)$. This makes 12 aluminium and 18 oxygen atoms, in the ratio $2:3$ of $\text{Al}_2\text{O}_3$. The rounded values $z=0.352$ and $x=0.306$ are used here; they locate the atoms within the cell and do not enter $\sigma$.

### No smaller cell exists

Reduced to the interval from 0 to 1, the heights of the 12 aluminium atoms are

$$0.019,\ 0.148,\ 0.185,\ 0.315,\ 0.352,\ 0.481,\ 0.519,\ 0.648,\ 0.685,\ 0.815,\ 0.852,\ 0.981 .$$

All twelve differ. At any one of these heights there is therefore one aluminium atom per $a$-by-$a$ cell, and these atoms form a lattice with the base vectors $\mathbf a_1$ and $\mathbf a_2$.

Suppose now that a shift parallel to the surface carries the crystal into itself. It does not change heights, so it must carry an aluminium atom to another one at the same height. The shift is then a whole-number combination of $\mathbf a_1$ and $\mathbf a_2$. No shorter period is available, and the cell of area $A$ is primitive. The argument also holds for a crystal cut off at a surface, provided that the atoms near the surface do not rearrange into a pattern with another period.

### Three oxygens in the top layer

The first three oxygen positions share the height $\tfrac14$ and the last three share $\tfrac34$. The two shifts add $\tfrac13$ and $\tfrac23$, so the layers lie at

$$\tfrac1{12},\ \tfrac3{12},\ \tfrac5{12},\ \tfrac7{12},\ \tfrac9{12},\ \tfrac{11}{12}.$$

These are six layers, with $18/6=3$ oxygens per cell in each. One hydrogen on each oxygen of the top layer gives $n=3$.

### Three hydrogens balance the charge

Formal charges, $+3$ for aluminium and $-2$ for oxygen, show why three hydrogens fit. Cut out a slab that begins with the oxygen layer at $\tfrac1{12}$ and ends with the one at $\tfrac{11}{12}$. It contains all 18 oxygens. Of the aluminium atoms, those at 0.019 and 0.981 lie outside and the other 10 lie inside. The charge per cell, in units of the elementary charge, is

$$18\times(-2)+10\times(+3)=-36+30=-6 .$$

The thickness of the slab does not matter. With $N$ oxygen layers there are $N-1$ gaps, each holding two aluminium atoms per cell, and the charge is

$$N\cdot3\cdot(-2)+(N-1)\cdot2\cdot(+3)=-6N+6N-6=-6 .$$

The structure goes into itself when every position is inverted through the point $(0,0,\tfrac12)$. This inversion exchanges the two faces of the slab, so each face carries half of the missing charge, $-3$ per cell. Three protons per face make up for it, one for each surface oxygen. They take the place of the single $\text{Al}^{3+}$ per cell that would otherwise lie on top of the oxygen layer.

This count shows that the hydroxylated face is neutral in terms of formal charges. It does not show that the face is stable: that depends on the temperature and on the water pressure.

## The same density from other cells

A density must not depend on the cell used to compute it. Three cases show where the count has to change together with the area.

**A rectangular cell.** The same surface can be divided into rectangles with sides $\mathbf a_1$ and $\mathbf a_1+2\mathbf a_2$. The second vector is

$$\mathbf a_1+2\mathbf a_2=a\,(1-1,\ \sqrt3)=a\,(0,\sqrt3),$$

which is indeed perpendicular to $\mathbf a_1$. The area is $\sqrt3\,a^2=2A$, so the rectangle holds two primitive cells and six hydroxyls:

$$\frac{6}{\sqrt3\,a^2}=\frac{2\cdot3}{\sqrt3\,a^2}=\sigma .$$

**An ideal oxygen layer.** If $x$ were $\tfrac13$, the oxygen layer on its own would have a shorter period. The shift $(-\tfrac13,\tfrac13)$ takes the site $(\tfrac13,0)$ to $(0,\tfrac13)$. It takes $(0,\tfrac13)$ to $(-\tfrac13,\tfrac23)$, which is the site $(-\tfrac13,-\tfrac13)$ moved by one whole $\mathbf a_2$. It takes that third site to $(-\tfrac23,0)$, which is the first site moved by $-\mathbf a_1$. The three sites are then equivalent and form a triangular lattice.

Let $d$ be the spacing of that lattice. Its cell is a rhombus of side $d$ with one site, so its density is $2/(\sqrt3\,d^2)$. Equating this to $\sigma$ gives

$$\frac{2}{\sqrt3\,d^2}=\frac{6}{\sqrt3\,a^2}
\quad\Longrightarrow\quad d^2=\frac{a^2}{3}
\quad\Longrightarrow\quad d=\frac{a}{\sqrt3}=0.2748\ \text{nm}.$$

The small cell has the area $A/3$ and holds one hydroxyl, not three. Putting three into it would triple the density. The words "per primitive surface cell" refer to the period of the whole crystal, which in this ideal case is set by the aluminium atoms below the oxygen layer.

In the real layer $x$ is 0.306, and the oxygens are drawn together in groups of three. The squared length of a vector $u\mathbf a_1+v\mathbf a_2$ is

$$u^2a^2+v^2a^2+2uv\left(-\tfrac12a^2\right)=a^2(u^2+v^2-uv).$$

For the vector from $(0,x)$ to $(x,0)$ we have $u=x$ and $v=-x$, so the length is

$$\sqrt{x^2+x^2+x^2}\;a=\sqrt3\,x\,a=0.2523\ \text{nm}.$$

This is shorter than the ideal spacing, but there are still three oxygens in the same area, and $\sigma$ is unchanged. A direct count illustrates this. A disc of radius 60 nm laid on the layer contains 172920 sites for the real positions and 172950 for the ideal ones. The small difference comes from the rim, where a displaced site may fall inside or outside the disc. Dividing the first count by the disc area gives

$$\frac{172920}{\pi\,(60\ \text{nm})^2}=15.29\ \text{nm}^{-2}.$$

Both counts were tested against the formula and agree with it to better than one part in a thousand.

**A slab with two faces.** A slab hydroxylated on both sides has six hydroxyls per cell in total, but also two faces. The area to divide by is $2A$, and $6/(2A)=3/A=\sigma$. Dividing by $A$ alone would double the result.

## How firm the number is

The relation between density and lattice constant follows from the logarithm of the formula:

$$\ln\sigma=\ln\frac{2n}{\sqrt3}-2\ln a .$$

At fixed $n$ the first term is constant, so for small changes

$$\frac{d\sigma}{\sigma}=-2\,\frac{da}{a}.$$

The factor 2 appears because both sides of the cell stretch together, and the minus sign because the same hydroxyls are spread over a larger area.

**Rounding.** An error of $0.0005$ nm in $a$ changes the density by

$$2\times\frac{0.0005}{0.476}=0.0021,$$

or 0.21 percent of $\sigma$ in either direction.

**Thermal expansion.** Consider a sapphire wafer heated from 300 K to 473 K, a temperature in the range used for atomic layer deposition of alumina. With a rough expansion coefficient of $7\times10^{-6}\ \text{K}^{-1}$ in the surface plane,

$$\frac{d\sigma}{\sigma}=-2\times7\times10^{-6}\ \text{K}^{-1}\times173\ \text{K}=-0.0024,$$

a decrease of 0.24 percent.

**Steps.** A wafer is never cut perfectly along the crystal plane. Take a rough miscut of $0.2^\circ$ and steps one oxygen layer high. With a rough cell height $c=1.30$ nm, the step height is $c/6=0.217$ nm. The surface descends by this height over one terrace, so the terrace width is

$$w=\frac{0.217\ \text{nm}}{\tan0.2^\circ}=62\ \text{nm}.$$

A row of cells parallel to $\mathbf a_1$ is $\tfrac{\sqrt3}{2}a=0.412$ nm wide. If one such row at each step lost all its hydroxyls, the density would fall by $0.412/62$, or 0.66 percent. This sizes the effect under that supposition; the chemistry of real step edges is not treated here.

None of these corrections affects the statement "about 15".

## What the number means for a real surface

The assumption of full hydroxylation matters much more than these corrections. Two neighbouring hydroxyls can react, release a water molecule and leave one oxygen behind:

$$2\,\text{OH}\longrightarrow\text{O}+\text{H}_2\text{O}.$$

A hot surface in a dry gas therefore tends to carry fewer hydroxyls than its sites allow. As a rough size, alumina growth surfaces near 473 K carry about 9 hydroxyls per square nanometre after the water pulse of a deposition cycle. Compared with the full density this is

$$\theta=\frac{9}{15.29}=0.59,$$

which is 41 percent below full coverage. The shift is more than ten times larger than each of the three corrections above. If all the missing hydroxyls had left by this reaction, about $(15.29-9)/2\approx3$ water molecules would have gone from each square nanometre.

The comparison has a limit. Alumina films grown in this temperature range are usually amorphous, and their surfaces do not have the site density of a flat (0001) face. The fraction 0.59 compares a typical film with the ideal crystal face; it is not a measured coverage of that face.

The assumed termination matters too. Suppose that the outermost aluminium atom stays in place and one water molecule per cell splits on it, leaving an OH on the aluminium and a hydrogen on a neighbouring oxygen. The cell then has two hydroxyls, and the same formula with $n=2$ gives

$$\frac23\times15.29\ \text{nm}^{-2}=10.2\ \text{nm}^{-2}.$$

The geometry supplies the area of the cell; the chemistry of the termination supplies $n$.

In statistical thermodynamics, $\sigma$ plays the part of a site density: the actual hydroxyl density is $\theta\sigma$, and at equilibrium the coverage $\theta$ follows from the free energy of water loss, including its dependence on coverage, at the given temperature and water pressure. A surface in a pulsed reactor need not reach this equilibrium. When $\theta$ is instead obtained by dividing a known hydroxyl density by $\sigma$, an error in the cell area passes straight into it. With the square-cell value, the same 9 hydroxyls per square nanometre would be read as $9/13.24=0.68$ of full coverage instead of 0.59, and a crystal face with that density, which has lost about four tenths of its hydroxyls, would seem to have lost about three tenths.

The main values are collected in the numerical output.

## Values computed for the example and the checks

```
lattice constant a (given): 0.476 nm
hydroxyls per cell (given): 3
cell area: 0.1962 nm2
area per hydroxyl: 0.0654 nm2
hydroxyl density: 15.29 per nm2
hydroxyl density, converted: 1.529e+15 per cm2
wrong value from a square cell: 13.24 per nm2
oxygen coordinate x (rounded input): 0.306
aluminium coordinate z (rounded input): 0.352
aluminium atoms per hexagonal cell: 12
different aluminium heights: 12
oxygen atoms per hexagonal cell: 18
oxygen layers per hexagonal cell: 6
oxygens per layer and cell: 3
aluminium atoms in oxygen-ended slab: 10 per cell
formal charge of that slab: -6 e per cell
protons needed per face: 3 per cell
disc radius for counting: 60 nm
sites in disc, real positions: 172920
sites in disc, ideal positions: 172950
counted density, real positions: 15.29 per nm2
oxygen spacing, ideal layer: 0.2748 nm
shortest oxygen spacing, real layer: 0.2523 nm
logarithmic slope of density with a: -2.0000
rounding of a (half last digit): 0.0005 nm
density change from rounding: +/- 0.21 percent
expansion coefficient (rough): 7e-06 per K
room and growth temperature: 300 K, 473 K
density change from expansion: -0.24 percent
miscut (rough): 0.2 degrees
hexagonal cell height c (rough): 1.30 nm
step height c/6: 0.217 nm
terrace width: 62 nm
width of one row of cells: 0.412 nm
density change if edge rows are bare: -0.66 percent
growth-surface density (rough): 9 per nm2
its fraction of the full coverage: 0.59
density change from missing hydroxyls: -41 percent
```
